**Stability of a cubic crystal from its strain energy**

To second order in strain, every nonzero homogeneous strain raises the energy of an unstressed cubic crystal if and only if $C_{44}$, $C_{11}-C_{12}$ and $C_{11}+2C_{12}$ are positive, where the $C_{ij}$ are its elastic constants. The program averages 400 random stiffness matrices over 12 of the 24 rotations of a cube and asserts that the three-constant form and the derived eigenvalues result; each condition is found to fail alone in some of them. It then takes numerical second derivatives of the Keating lattice energy, with bond stiffness $\alpha$, angle stiffness $\beta$ and lattice constant $a$, and asserts agreement with the derived moduli. For rough silicon-like inputs the output gives $C_{11}+2C_{12}=294$ GPa, $C_{11}-C_{12}=107$ GPa and $C_{44}=82$ GPa. For a slightly negative $\beta$ it shows a positive $C_{44}$ with frozen atoms and a negative one after relaxation. Further assertions cover the film's normal strain, stress and energy, and the softening of $C_{11}-C_{12}$ by electron transfer between valleys. Two counterexamples show that real sound velocities do not guarantee a positive bulk modulus, and that elastic stiffness does not guarantee stability at short wavelength.

## Numerical verification

```python
"""
Stability of an unstressed cubic crystal against homogeneous strain.
Result under test: the strain energy density
  U = C11/2 (e1^2+e2^2+e3^2) + C12 (e1e2+e2e3+e3e1) + C44/2 (g4^2+g5^2+g6^2)
is positive for all nonzero strains exactly when C11+2*C12, C11-C12 and C44 are positive.
e1..e3: normal strains; g4..g6: engineering shears (twice the tensor shears).
In orthonormal strain coordinates the eigenvalues are
  C11+2*C12 (once), C11-C12 (twice), 2*C44 (three times).
Microscopic check: Keating model of the diamond lattice, with bond stiffness
alpha, angle stiffness beta (eV/A^2) and cubic lattice constant a (A).
Energies in eV, lengths in angstrom (A).
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(7)
GPA = constants.e * 1e30 / 1e9          # one eV/A^3 expressed in GPa
KB = constants.k / constants.e          # eV/K

# ---- cubic symmetry and eigenvalues, from random stiffness matrices ----
basis = []
for i in range(3):
    m = np.zeros((3, 3))
    m[i, i] = 1.0
    basis.append(m)
for i, j in ((1, 2), (0, 2), (0, 1)):
    m = np.zeros((3, 3))
    m[i, j] = m[j, i] = 1 / np.sqrt(2)
    basis.append(m)
basis = np.array(basis)

rotations = []
for perm in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            rotations.append(np.diag(signs) @ np.eye(3)[list(perm)])
assert len(rotations) == 12
strain_rotations = [np.einsum('kij,ia,lab,jb->kl', basis, R, basis, R)
                    for R in rotations]


def cubic_matrix(c11, c12, c44):
    """Stiffness matrix in the orthonormal strain basis."""
    m = np.zeros((6, 6))
    m[:3, :3] = c12
    m[range(3), range(3)] = c11
    m[range(3, 6), range(3, 6)] = 2 * c44
    return m


draws = 400
stable_count = 0
single_failures = np.zeros(3, dtype=int)
for _ in range(draws):
    g = rng.normal(size=(6, 6))
    general = (g + g.T) / 2 + 0.5 * np.eye(6)
    averaged = sum(D.T @ general @ D for D in strain_rotations) / 12
    c11, c12, c44 = averaged[0, 0], averaged[0, 1], averaged[3, 3] / 2
    assert np.allclose(averaged, cubic_matrix(c11, c12, c44), atol=1e-12)
    moduli = np.array([c11 + 2 * c12, c11 - c12, 2 * c44])
    assert np.allclose(np.linalg.eigvalsh(averaged),
                       np.sort(np.repeat(moduli, (1, 2, 3))), atol=1e-11)
    failed = moduli <= 0
    stable_count += int(not failed.any())
    if failed.sum() == 1:
        single_failures += failed
assert stable_count > 0 and np.all(single_failures > 0)

# ---- lattice energy of the Keating model ----
alpha, beta, a = 3.0, 0.9, 5.4
bonds0 = a / 4 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
gram0 = bonds0 @ bonds0.T
d2 = gram0[0, 0]
upper = np.triu_indices(4, 1)


def lattice_energy(gradient, shift, al, be):
    """Energy density (eV/A^3) for a displacement gradient and sublattice shift."""
    r = bonds0 @ (np.eye(3) + gradient).T + shift
    delta = r @ r.T - gram0
    cell = (3 * al / (8 * d2) * np.sum(np.diag(delta)**2)
            + 3 * be / (4 * d2) * np.sum(delta[upper]**2))
    return cell / (a**3 / 4)


def hessians(al, be, h=1e-3):
    """Second derivatives in the nine gradients: shift frozen, shift relaxed."""
    def f(x):
        return lattice_energy(x[:9].reshape(3, 3), x[9:], al, be)
    H = np.zeros((12, 12))
    steps = h * np.eye(12)
    for i in range(12):
        for j in range(i, 12):
            p, q = steps[i], steps[j]
            H[i, j] = H[j, i] = (f(p + q) - f(p - q) - f(q - p)
                                 + f(-p - q)) / (4 * h * h)
    frozen = H[:9, :9]
    relaxed = frozen - H[:9, 9:] @ np.linalg.solve(H[9:, 9:], H[9:, :9])
    return frozen, relaxed


def keating_moduli(al, be):
    """Derived C11+2*C12, C11-C12 and relaxed C44."""
    return (3 * al + be) / a, 4 * be / a, 4 * al * be / (a * (al + be))


frozen, relaxed = hessians(alpha, beta)
C11, C12, C44 = relaxed[0, 0], relaxed[0, 4], relaxed[1, 1]
C44_frozen = frozen[1, 1]
bulk3, tetra, shear = keating_moduli(alpha, beta)
expected = np.sort([0, 0, 0, bulk3, tetra, tetra] + [2 * shear] * 3)
eigen9 = np.linalg.eigvalsh(relaxed)
assert np.allclose(eigen9, expected, atol=1e-4)
assert abs(C11 + 2 * C12 - bulk3) < 1e-4 and abs(C11 - C12 - tetra) < 1e-4
assert abs(C44 - shear) < 1e-4
assert abs(C44_frozen - (alpha + beta) / a) < 1e-4

# no angle stiffness: at second order both kinds of shear cost nothing, but volume change still costs energy
_, floppy = hessians(alpha, 0.0)
floppy_eigen = np.linalg.eigvalsh(floppy)
floppy_zero_modes = int(np.sum(np.abs(floppy_eigen) < 1e-4))
assert floppy_zero_modes == 8 and floppy_eigen[-1] > 1.0

# negative angle stiffness: frozen atoms hide the C44 instability
beta_bad = -0.1
bad_frozen, bad_relaxed = hessians(alpha, beta_bad)
bad_C44_frozen, bad_C44 = bad_frozen[1, 1], bad_relaxed[1, 1]
assert bad_C44_frozen > 0 > bad_C44
assert abs(bad_C44 - keating_moduli(alpha, beta_bad)[2]) < 1e-4
bad_energy = lattice_energy(np.diag([0.01, -0.01, 0]), np.zeros(3),
                            alpha, beta_bad)
assert bad_energy < 0

# ---- biaxially strained (001) film with a free surface ----


def film(e_par):
    """Full lattice energy minimised over the normal strain."""
    span = 2 * abs(e_par)
    res = minimize_scalar(
        lambda ez: lattice_energy(np.diag([e_par, e_par, ez]), np.zeros(3),
                                  alpha, beta) / e_par**2,
        bounds=(-span, span), method='bounded', options={'xatol': 1e-10})
    return res.x, res.fun * e_par**2


film_modulus = C11 + C12 - 2 * C12**2 / C11
small = 1e-3
ez_small, U_small = film(small)
assert abs(ez_small / small + 2 * C12 / C11) < 5e-3
assert abs(U_small / (film_modulus * small**2) - 1) < 5e-3
slope = (film(small + 1e-5)[1] - film(small - 1e-5)[1]) / 2e-5
assert abs(slope / 2 / (film_modulus * small) - 1) < 1e-2

e_par = 0.01
e_perp = -2 * C12 / C11 * e_par
stress = film_modulus * e_par
q_vol = (2 * e_par + e_perp) / np.sqrt(3)
q_tet = (2 * e_par - 2 * e_perp) / np.sqrt(6)
U_vol = 0.5 * (C11 + 2 * C12) * q_vol**2
U_tet = 0.5 * (C11 - C12) * q_tet**2
U_film = U_vol + U_tet
assert abs(U_film / (stress * e_par) - 1) < 1e-9
U_full = film(e_par)[1]
assert abs(U_full / U_film - 1) < 0.05
atom_volume = a**3 / 8

# ---- real sound velocities do not guarantee a positive bulk modulus ----
w11, w12, w44 = 1.0, -0.6, 0.5
I3 = np.eye(3)
tensor = (w12 * np.einsum('ij,kl->ijkl', I3, I3)
          + w44 * (np.einsum('ik,jl->ijkl', I3, I3)
                   + np.einsum('il,jk->ijkl', I3, I3)))
for i in range(3):
    tensor[i, i, i, i] += w11 - w12 - 2 * w44
directions = rng.normal(size=(3000, 3))
directions /= np.linalg.norm(directions, axis=1)[:, None]
wave_matrices = np.einsum('ijkl,nj,nl->nik', tensor, directions, directions)
lowest_wave = np.linalg.eigvalsh(wave_matrices).min()
lowest_strain = np.linalg.eigvalsh(cubic_matrix(w11, w12, w44)).min()
assert lowest_wave > 0 > lowest_strain

# ---- elastic stiffness does not guarantee short-wave stability ----
N, K1, K2 = 40, -1.0, 1.0               # ring with first and second springs
ring = np.zeros((N, N))
for i in range(N):
    for distance, K in ((1, K1), (2, K2)):
        j = (i + distance) % N
        ring[i, i] += K
        ring[j, j] += K
        ring[i, j] -= K
        ring[j, i] -= K
q = 2 * np.pi / N
wave = np.cos(q * np.arange(N))
long_wave = wave @ ring @ wave / (wave @ wave) / q**2
short_wave = np.linalg.eigvalsh(ring).min()
assert abs(long_wave / (K1 + 4 * K2) - 1) < 0.05 and short_wave < 0

# ---- size of neglected effects, with rough silicon-like inputs ----
C111_rough = -5.0                       # eV/A^3
softening_rough = 1e-4                  # fractional loss of stiffness per K
T_ref, T_use = 300.0, 400.0             # K
valley_potential = 9.0                  # eV, shear deformation potential
density = 1e-5                          # electrons per A^3
third_order = abs(C111_rough) * e_par / C11
stress_ratio = stress / (C11 - C12)
thermal = softening_rough * (T_use - T_ref)
kT = KB * T_ref
valley_loss = density * valley_potential**2 / (3 * kT)


def electron_free_energy(strain):
    """Boltzmann electrons shared by three valley pairs, tetragonal strain."""
    shifts = valley_potential * strain * np.array([1, 1, -2]) / np.sqrt(6)
    return -density * kT * np.log(np.mean(np.exp(-shifts / kT)))


s = 1e-4
curvature = (electron_free_energy(s) - 2 * electron_free_energy(0.0)
             + electron_free_energy(-s)) / s**2
assert abs(curvature / -valley_loss - 1) < 1e-2

# ---- report ----
print(f"Random cubic matrices tested: {draws}, stable: {stable_count}")
print("Only C11+2C12 / only C11-C12 / only C44 fails:", *single_failures)
print(f"Input alpha = {alpha:.1f} eV/A^2, beta = {beta:.1f} eV/A^2")
print(f"Input lattice constant a = {a:.1f} A")
print(f"C11 = {C11:.4f} eV/A^3")
print(f"C12 = {C12:.4f} eV/A^3")
print(f"C44 (atoms relaxed) = {C44:.4f} eV/A^3")
print(f"C44 (sublattice shift frozen) = {C44_frozen:.4f} eV/A^3")
print(f"C11+2C12 = {C11+2*C12:.4f} eV/A^3 = {(C11+2*C12)*GPA:.0f} GPa")
print(f"C11-C12 = {C11-C12:.4f} eV/A^3 = {(C11-C12)*GPA:.0f} GPa")
print(f"C44 = {C44:.4f} eV/A^3 = {C44*GPA:.0f} GPa")
print(f"Conversion: 1 eV/A^3 = {GPA:.2f} GPa")
print("Nine Hessian eigenvalues (eV/A^3):")
print("  ", " ".join(f"{abs(x) if abs(x) < 1e-4 else x:.3f}" for x in eigen9))
print(f"beta = 0: zero modes among nine = {floppy_zero_modes}")
print(f"beta = 0: remaining eigenvalue = {floppy_eigen[-1]:.4f} eV/A^3")
print(f"beta = {beta_bad:.1f} eV/A^2: frozen C44 = {bad_C44_frozen:.4f} eV/A^3")
print(f"beta = {beta_bad:.1f} eV/A^2: relaxed C44 = {bad_C44:.4f} eV/A^3")
print(f"  energy at strain (0.01,-0.01,0) = {bad_energy:.2e} eV/A^3")
print(f"Film in-plane strain = {e_par:.4f}")
print(f"Film normal strain = {e_perp:.5f}")
print(f"Film stress = {stress:.5f} eV/A^3 = {stress*GPA:.2f} GPa")
print(f"Film mode coordinates: q0 = {q_vol:.5f}, q2 = {q_tet:.5f}")
print(f"Film energy, volume mode = {U_vol:.3e} eV/A^3")
print(f"Film energy, tetragonal mode = {U_tet:.3e} eV/A^3")
print(f"Film energy, total = {U_film:.3e} eV/A^3")
print(f"Volume per atom = {atom_volume:.2f} A^3")
print(f"Film energy per atom = {U_film*atom_volume:.5f} eV")
print(f"Full Keating / quadratic film energy = {U_full/U_film:.4f}")
print(f"Wave example C11, C12, C44 = {w11}, {w12}, {w44} eV/A^3")
print(f"  lowest sound-wave modulus = {lowest_wave:.3f} eV/A^3")
print(f"  lowest strain eigenvalue = {lowest_strain:.3f} eV/A^3")
print(f"Ring springs K1, K2 = {K1}, {K2} eV/A^2, sites = {N}")
print(f"  long-wave stiffness = {long_wave:.3f} eV/A^2")
print(f"  lowest mode stiffness = {short_wave:.3f} eV/A^2")
print(f"Rough C111 = {C111_rough:.0f} eV/A^3")
print(f"  third-order change of C11 in film = {100*third_order:.1f} %")
print(f"Film stress / (C11-C12) = {100*stress_ratio:.1f} %")
print(f"Rough thermal softening = {softening_rough:.0e} per K")
print(f"  softening from {T_ref:.0f} to {T_use:.0f} K = {100*thermal:.1f} %")
print(f"Rough valley deformation potential = {valley_potential:.0f} eV")
print(f"Electron density = {density:.0e} A^-3, kT = {kT:.4f} eV")
print(f"  valley-transfer loss of C11-C12 = {valley_loss:.4f} eV/A^3")
print(f"  as a fraction of C11-C12 = {100*valley_loss/(C11-C12):.1f} %")
print("PASS")
```

It prints:

```
Random cubic matrices tested: 400, stable: 163
Only C11+2C12 / only C11-C12 / only C44 fails: 79 51 37
Input alpha = 3.0 eV/A^2, beta = 0.9 eV/A^2
Input lattice constant a = 5.4 A
C11 = 1.0556 eV/A^3
C12 = 0.3889 eV/A^3
C44 (atoms relaxed) = 0.5128 eV/A^3
C44 (sublattice shift frozen) = 0.7222 eV/A^3
C11+2C12 = 1.8333 eV/A^3 = 294 GPa
C11-C12 = 0.6667 eV/A^3 = 107 GPa
C44 = 0.5128 eV/A^3 = 82 GPa
Conversion: 1 eV/A^3 = 160.22 GPa
Nine Hessian eigenvalues (eV/A^3):
   0.000 0.000 0.000 0.667 0.667 1.026 1.026 1.026 1.833
beta = 0: zero modes among nine = 8
beta = 0: remaining eigenvalue = 1.6667 eV/A^3
beta = -0.1 eV/A^2: frozen C44 = 0.5370 eV/A^3
beta = -0.1 eV/A^2: relaxed C44 = -0.0766 eV/A^3
  energy at strain (0.01,-0.01,0) = -7.40e-06 eV/A^3
Film in-plane strain = 0.0100
Film normal strain = -0.00737
Film stress = 0.01158 eV/A^3 = 1.86 GPa
Film mode coordinates: q0 = 0.00729, q2 = 0.01418
Film energy, volume mode = 4.875e-05 eV/A^3
Film energy, tetragonal mode = 6.704e-05 eV/A^3
Film energy, total = 1.158e-04 eV/A^3
Volume per atom = 19.68 A^3
Film energy per atom = 0.00228 eV
Full Keating / quadratic film energy = 1.0100
Wave example C11, C12, C44 = 1.0, -0.6, 0.5 eV/A^3
  lowest sound-wave modulus = 0.500 eV/A^3
  lowest strain eigenvalue = -0.200 eV/A^3
Ring springs K1, K2 = -1.0, 1.0 eV/A^2, sites = 40
  long-wave stiffness = 2.969 eV/A^2
  lowest mode stiffness = -4.000 eV/A^2
Rough C111 = -5 eV/A^3
  third-order change of C11 in film = 4.7 %
Film stress / (C11-C12) = 1.7 %
Rough thermal softening = 1e-04 per K
  softening from 300 to 400 K = 1.0 %
Rough valley deformation potential = 9 eV
Electron density = 1e-05 A^-3, kT = 0.0259 eV
  valley-transfer loss of C11-C12 = 0.0104 eV/A^3
  as a fraction of C11-C12 = 1.6 %
PASS
```
